# Why weak drain saturation costs graphene transistors power gain

## A gate resistor and an otherwise lossless input

Take a field-effect transistor with grounded source. A gate voltage $v$ controls a drain current $g_m v$. The channel also has an output conductance $g_{ds}$, which is the slope of drain current against drain voltage. In a well-saturated transistor this slope is small; weak saturation means that it is comparable with $g_m$. Capacitances $C_{gs}$ and $C_{gd}$ join the gate to source and drain, and the gate metal has resistance $R_g$. Contact resistances are zero for the moment.

Signals vary as $e^{j\omega t}$, amplitudes are rms values, and port currents flow into the transistor. With $C=C_{gs}+C_{gd}$ and drain voltage $v_d$, the gate and drain currents are
$$i=j\omega Cv-j\omega C_{gd}v_d,$$
$$i_d=(g_m-j\omega C_{gd})v+(g_{ds}+j\omega C_{gd})v_d .$$

Current gain is defined with the drain shorted to ground for signals, $v_d=0$. Then $g_{ds}$ has no voltage across it and carries no current. For $\omega C_{gd}\ll g_m$,
$$\left|\frac{i_d}{i}\right|=\frac{g_m}{\omega C},\qquad \omega_T=\frac{g_m}{C},\qquad f_T=\frac{\omega_T}{2\pi}.$$
Here $f_T$ is the frequency at which this $1/\omega$ law extrapolates to one. However poor the saturation, $g_{ds}$ is absent from it.

Power gain requires a drain voltage. Hold the gate current $i$ fixed and solve the first equation for $v$:
$$v=\frac{i}{j\omega C}+\frac{C_{gd}}{C}v_d .$$
The drain voltage is divided back to the gate and there drives $g_m$. Substitution into the second equation gives $i_d=I+Y_{out}v_d$, with
$$I=\frac{g_m-j\omega C_{gd}}{j\omega C}\,i\simeq\frac{g_m i}{j\omega C},$$
$$g_{out}=\mathrm{Re}\,Y_{out}=g_{ds}+\frac{g_mC_{gd}}{C}=g_{ds}+\omega_TC_{gd}.$$

A load $Y_{out}^*$ imposes $i_d=-Y_{out}^*v_d$, so $v_d=-I/(2g_{out})$, and it receives $|v_d|^2g_{out}=|I|^2/(4g_{out})$. The input power is $|i|^2R_g$: the part of $v$ fed back from the drain is $90^\circ$ out of phase with $i$ in this approximation and brings no power. The gain is therefore
$$G=\frac{\omega_T^2}{4\omega^2R_g(g_{ds}+\omega_TC_{gd})},$$
and it reaches one at
$$\boxed{f_{max}=\frac{f_T}{2\sqrt{R_g(g_{ds}+\omega_TC_{gd})}}}.$$

The two figures of merit differ in their loads and in what they count. A short circuit hides the output conductance, while a matched load must share the current with it. Power gain also counts the input loss in $R_g$, which current gain ignores. The formula also shows that $g_{ds}$ does not limit $f_{max}$ alone. Some input loss is needed, since $R_g\to0$ sends $f_{max}$ to infinity in this circuit. Feedback through $C_{gd}$ acts as a second output conductance. The first term exceeds the second when $g_{ds}>g_mC_{gd}/C$, that is, when
$$\frac{g_m}{g_{ds}}<\frac{C}{C_{gd}} .$$

## The frequency where net power stops

The argument above dropped $\omega C_{gd}$ beside $g_m$. A definition of $f_{max}$ through energy removes that approximation and admits contacts. For any linear two-port with impedances $z_{ab}=r_{ab}+jx_{ab}$, the absorbed power is
$$P_1+P_2=r_{11}|i_1|^2+r_{22}|i_2|^2+\mathrm{Re}\left[i_1^*i_2(z_{12}+z_{21}^*)\right].$$
With $r_{11},r_{22}>0$ it is non-negative for all currents if and only if
$$4r_{11}r_{22}\ge|z_{12}+z_{21}^*|^2 .$$
To rewrite the right side, expand two squares:
$$|z_{12}+z_{21}^*|^2=|z_{12}|^2+|z_{21}|^2+2\mathrm{Re}(z_{12}z_{21}),$$
$$|z_{21}-z_{12}|^2=|z_{12}|^2+|z_{21}|^2-2\mathrm{Re}(z_{12}^*z_{21}).$$
Their difference is $2\mathrm{Re}[z_{21}(z_{12}+z_{12}^*)]=4r_{12}r_{21}$. The boundary of passivity is thus $U=1$, where
$$U=\frac{|z_{21}-z_{12}|^2}{4(r_{11}r_{22}-r_{12}r_{21})}$$
is Mason's gain.

On this boundary one pattern of currents absorbs no net power. Minimizing the quadratic form gives $i_2=-2r_{11}i_1/(z_{12}+z_{21}^*)$. The power entering port 1 is then
$$P_1=r_{11}|i_1|^2\,\mathrm{Re}\frac{z_{21}^*-z_{12}}{z_{21}^*+z_{12}}
=r_{11}|i_1|^2\frac{|z_{21}|^2-|z_{12}|^2}{|z_{12}+z_{21}^*|^2}.$$
For $|z_{21}|>|z_{12}|$ it is positive, and the same power leaves port 2, where a passive load can take it. The gain is one, and a passive two-port cannot exceed one. Hence $f_{max}$ is the frequency at which the best power gain has fallen to one.

## The circuit with contacts

Let $C_{ds}$ be a drain-source capacitance and $C_o=C_{gd}+C_{ds}$. Without resistors, the admittances are
$$y_{11}=j\omega C,\quad y_{12}=-j\omega C_{gd},$$
$$y_{21}=g_m-j\omega C_{gd},\quad y_{22}=g_{ds}+j\omega C_o .$$
Their determinant is
$$y_{11}y_{22}-y_{12}y_{21}=j\omega(A+j\omega B),$$
$$A=Cg_{ds}+C_{gd}g_m,\qquad B=CC_o-C_{gd}^2 .$$
Inverting the matrix gives
$$z_{11}=\frac{g_{ds}+j\omega C_o}{j\omega(A+j\omega B)},\quad z_{12}=\frac{C_{gd}}{A+j\omega B},$$
$$z_{21}=-\frac{g_m-j\omega C_{gd}}{j\omega(A+j\omega B)},\quad z_{22}=\frac{C}{A+j\omega B}.$$

Put $N_z=A^2+\omega^2B^2$ and multiply each fraction above and below by $A-j\omega B$. The real parts are
$$r_{12}=\frac{C_{gd}A}{N_z},\qquad r_{22}=\frac{CA}{N_z},$$
$$r_{11}=\frac{C_oA-g_{ds}B}{N_z},\qquad r_{21}=\frac{g_mB+C_{gd}A}{N_z}.$$
Insert $A$ and $B$ in the last two. In $C_oA-g_{ds}B$ the terms $CC_og_{ds}$ cancel, and in $g_mB+C_{gd}A$ the terms $C_{gd}^2g_m$ cancel. What remains is
$$r_{11}=\frac{C_{gd}K}{N_z},\quad r_{21}=\frac{CK}{N_z},\quad K=C_og_m+C_{gd}g_{ds}.$$
So $r_{11}r_{22}=r_{12}r_{21}$: with no series resistance the denominator of $U$ vanishes at every frequency.

Series resistances add $R_g+R_s$ to $r_{11}$, $R_s+R_d$ to $r_{22}$, and $R_s$ to both off-diagonal elements. The numerator of $U$ keeps its value $g_m^2/(\omega^2N_z)$. In the denominator, the terms linear in resistance, times $N_z$, are
$$(R_g+R_s)CA+(R_s+R_d)C_{gd}K-R_s(C_{gd}A+CK)$$
$$=R_gCA+R_dC_{gd}K+R_s(C-C_{gd})(A-K).$$
Here $C-C_{gd}=C_{gs}$ and $A-K=C_{gs}g_{ds}-C_{ds}g_m$. The quadratic terms are $(R_g+R_s)(R_s+R_d)-R_s^2=R_2$, with $R_2=R_gR_s+R_gR_d+R_sR_d$. Therefore
$$U=\frac{g_m^2}{4\omega^2(P+R_2B^2\omega^2)},$$
$$P=R_gCA+R_dC_{gd}K+R_sC_{gs}(C_{gs}g_{ds}-C_{ds}g_m)+R_2A^2 .$$
Setting $U=1$ gives a quadratic in $\omega^2$ with one positive root:
$$\omega_{max}^2=\frac{g_m^2}{2\left[P+\sqrt{P^2+R_2B^2g_m^2}\right]} .$$
For $R_s=R_d=0$ we have $R_2=0$ and $P=R_gCA=R_gC^2g_{out}$. This returns the boxed formula, now without the approximation and for any $C_{ds}$.

Current gain follows from $v_2=0$:
$$\frac{i_2}{i_1}=-\frac{z_{21}+R_s}{z_{22}+R_s+R_d}\;\to\;\frac{g_m}{j\omega[C+(R_s+R_d)A]}$$
at low frequency, so
$$f_T=\frac{g_m}{2\pi[C+(R_s+R_d)A]} .$$
With contacts, the external short no longer holds the inner drain at ground. Output conductance then enters $f_T$ through $A$, and the immunity of $f_T$ is lost in proportion to $R_s+R_d$.

## Where graphene gets its output conductance

The density of states of graphene is $2|E|/[\pi(\hbar v)^2]$ per area, with spin and valley included and $v$ the Dirac velocity. Let $\varphi$ be the Fermi energy above the Dirac point, $\eta=\varphi/kT$, and $F(\eta)=\int_0^\infty z\,dz/(1+e^{z-\eta})$. Electrons and holes have densities
$$n=\frac2\pi\left(\frac{kT}{\hbar v}\right)^2F(\eta),\qquad p=\frac2\pi\left(\frac{kT}{\hbar v}\right)^2F(-\eta).$$
Since $F'(\eta)=\ln(1+e^\eta)$, the sum $F(\eta)+F(-\eta)$ has derivative $\eta$. At $\eta=0$ it equals $\pi^2/6$. Hence
$$N=n+p=\frac{\varphi^2+(\pi kT)^2/3}{\pi(\hbar v)^2},$$
which has a minimum at the Dirac point but no zero.

Measure the gate voltage from the Dirac point and let $V(x)$ be the local channel voltage, with one Fermi level shared by electrons and holes. Gate balance reads
$$V_G-V=\frac{\varphi}{q}+\frac{q(n-p)}{C_{ox}} .$$
The first term is the cost of filling a band with few states. For small changes it places the quantum capacitance $C_q=q^2\,d(n-p)/d\varphi$ in series with the oxide. The balance also shows that $N$ depends on position through $V_G-V$ alone.

Give both carriers mobility $\mu$ and the velocity $\mu F/(1+\mu F/v_{sat})$ under a driving field $F=dV/dx$. This is the gradient of the shared Fermi level, expressed in volts, and includes diffusion as well as the electric field. Current continuity $I=WqN\mu F/(1+\mu F/v_{sat})$ rearranges to
$$I\left(dx+\frac{\mu}{v_{sat}}dV\right)=Wq\mu N\,dV .$$
Integration from source to drain gives
$$IL_{eff}=Wq\mu\int_{V_G-V_D}^{V_G}N(u)\,du,\qquad L_{eff}=L+\frac{\mu V_D}{v_{sat}} .$$
Differentiate with respect to $V_G$, then $V_D$. In the second case $L_{eff}$ also changes, and $I=WqN_Dv_D$, where $v_D$ is the drain-end velocity:
$$g_m=\frac{Wq\mu(N_S-N_D)}{L_{eff}},\quad g_{ds}=\frac{Wq\mu N_D}{L_{eff}}\left(1-\frac{v_D}{v_{sat}}\right).$$
Subscripts $S$ and $D$ denote the two channel ends. Output conductance is the conductance of the carriers left at the drain, reduced by velocity saturation.

In the long-channel limit, where velocity saturation is absent, $g_m/g_{ds}=N_S/N_D-1$. A channel with a gap can be depleted at its drain end, so this ratio grows. In graphene it cannot exceed $N_S/N_{min}-1$, reached at $V_D=V_G$. Beyond that bias holes fill the drain end, and at $V_D=2V_G$ the symmetry between electrons and holes makes $N_D=N_S$ and $g_m=0$.

The same charge sustains the feedback capacitance. In the long-channel limit $dx=LN\,dV/\int N\,dV$, and with $M=n-p$ the gate charge is $Q_G=WqL\int MN\,dV/\int N\,dV$. Differentiating the quotient gives
$$C_{gd}=-\frac{\partial Q_G}{\partial V_D}=WqL\,\frac{N_D(\langle M\rangle-M_D)}{\int N\,dV},$$
where $\langle M\rangle$ is the average weighted by $N$. As $V_D\to0$ this tends to half the gate capacitance. The factor $N_D$ makes it small when the drain end is emptied of carriers.

## Numbers for a 200 nm gate

The example has two $20\ \mu\mathrm m$ gate fingers, $L=200$ nm, a 10 nm oxide of permittivity 8, $\mu=2000\ \mathrm{cm^2/Vs}$ and $v_{sat}=4\times10^7$ cm/s at 300 K. Contacts of $200\ \Omega\,\mu\mathrm m$ per side give $R_s=R_d=5\ \Omega$. Gate metal of $1\ \Omega$ per square makes each finger $100\ \Omega$ end to end. The charging current falls linearly to zero along a finger, so its effective resistance carries the factor $\int_0^1(1-s)^2ds=1/3$. Two fingers in parallel give $R_g=100/(3\cdot2)=16.7\ \Omega$.

The intrinsic bias is $V_G=1.0$ V, $V_D=0.3$ V. The carrier densities are $N_S=3.48$ and $N_D=2.34$ in units of $10^{12}\ \mathrm{cm^{-2}}$, and $L_{eff}=200+150=350$ nm. The channel gives $g_m=42.0$ mS, $g_{ds}=39.9$ mS, $C_{gs}=31.0$ fF and $C_{gd}=17.1$ fF; $C_{ds}$ is set to zero. Quantum capacitance, $5.0\ \mathrm{\mu F/cm^2}$ at the source, lowers the gate capacitance there from 0.71 to $0.62\ \mathrm{\mu F/cm^2}$.

Without contacts $f_T=139$ GHz and $\omega_TC_{gd}=14.9$ mS, so $g_{out}=54.8$ mS and
$$f_{max}=\frac{139.1}{2\sqrt{16.67\times0.0548}}=72.8\ \text{GHz}.$$
Output conductance supplies 73% of $g_{out}$, in line with $g_m/g_{ds}=1.05$ lying below $C/C_{gd}=2.8$.

With contacts, $A=48.05\times0.0399+17.06\times0.0420=2.63$ fF S. The denominator of $f_T$ grows from 48.1 to $48.1+10\times2.63=74.4$ fF, and $f_T$ falls to 89.8 GHz. The four terms of $P$ are
$$P\simeq2110+119+192+1330=3750\ \mathrm{fF^2},$$
and the root formula gives $f_{max}=54.5$ GHz. At 30 GHz the current gain is still 9.6 dB, but $U$ is 5.2 dB. A direct search over drain loads gives a best power gain of 1.000 at $f_{max}$ and 0.70 at $1.2f_{max}$.

Now remove $g_{ds}$, with every other element held fixed. Then $f_T$ rises by a factor of 1.35 to 121 GHz, and $f_{max}$ by 2.2, also to 121 GHz. Setting $g_{ds}=g_m/20$ and $C_{gd}=0.1C$, at fixed $g_m$, $C$ and resistances, gives $f_T=131$ GHz and $f_{max}=194$ GHz. Against this better-saturated circuit, the larger $g_{ds}$ and $C_{gd}$ of the example together cost a factor of 3.6 in $f_{max}$ and 1.5 in $f_T$.

Changing the drain bias, at fixed $V_G$ and resistances, moves all channel quantities together:

| $V_D$ (V) | $g_m/g_{ds}$ | $C_{gd}/C$ | $f_T$ (GHz) | $f_{max}$ (GHz) |
|---|---|---|---|---|
| 0.2 | 0.46 | 0.43 | 57 | 31 |
| 0.3 | 1.05 | 0.36 | 90 | 55 |
| 0.4 | 2.5 | 0.25 | 126 | 93 |
| 0.5 | 10 | 0.10 | 175 | 200 |

In the last row $f_{max}$ exceeds $f_T$, so poor power gain is not a law for graphene even within this model. That row rests on velocity saturation: $v_D$ reaches $v_{sat}$ at $V_D=0.55$ V, where the model ends. Near that limit the modelled field at the drain end, $v_D/[\mu(1-v_D/v_{sat})]$, grows without bound, so the small $g_{ds}$ of the last row is less certain than the other values. The margin is also fragile: the fringe capacitance considered below turns this row into $f_T=122$ GHz and $f_{max}=117$ GHz.

The missing gap needs equal care. At $V_D=0.3$ V the long-channel ratio $g_m/g_{ds}$ is 0.49 for graphene and also 0.49 for a control channel from which holes have been removed. The large $g_{ds}$ at this bias simply reflects a drain end still full of electrons. At higher drain voltage the holes set the limit, and a gap helps only while it keeps them out of the channel. At 1.0 V the ratios are 21 and 64; at 1.6 V graphene has fallen to 0.78, while the control exceeds $10^{11}$, an idealized value that says its drain end is empty. These are long-channel ratios, not predictions for the 200 nm device.

## Beside real devices

Graphene transistors with gates of a few hundred nanometres have reached $f_T$ of roughly 100 GHz with a lower $f_{max}$; the example lies in that regime. Its mobility is ordinary and its contacts are on the good side. Its wide fingers of thin metal are unfavourable. Without contacts, at fixed bias, gate length, metal and finger number, both $R_g$ and $g_{out}$ are proportional to finger width, so in the lumped circuit halving the width doubles $f_{max}$ to 146 GHz at unchanged $f_T$. The charging loss of the channel itself does not shrink in this way; with it included the change is from 70 to 126 GHz. Of the neglected effects estimated here, fringe capacitance is the largest. Adding $0.2\ \mathrm{fF}/\mu\mathrm m$ on each side of the gate lowers $f_T$ to 67 GHz and $f_{max}$ to 40 GHz, about 26% each.

A change of similar size comes from the saturation velocity, which the model holds constant but which in graphene falls roughly as $N^{-1/2}$. Keeping $4\times10^7$ cm/s at a density of $2.9\times10^{12}\ \mathrm{cm^{-2}}$ and letting it vary in this way gives $f_T=69$ GHz and $f_{max}=41$ GHz at $V_D=0.3$ V, and 112 and 90 GHz at 0.5 V; $f_{max}$ then overtakes $f_T$ only near 0.6 V.

The other corrections, each applied alone, are smaller. A residual density of $2\times10^{11}\ \mathrm{cm^{-2}}$ gives $f_{max}=51.5$ GHz. Lowering $v_{sat}$ to $3\times10^7$ cm/s reduces $f_T$ to 87 GHz but raises $f_{max}$ to 58.5 GHz, because the drain end is then closer to velocity saturation. The unequal gate-drain transcapacitances of the channel, taken alone, move $f_{max}$ of the example by less than 1%. A rough lumped charging resistance of $0.78\ \Omega$ in series with $C_{gs}$ also moves it by less than 1%, but it understates the effect. Solving the time-dependent continuity equation along the channel gives an input resistance of $1.4\ \Omega$ and lowers $f_{max}$ by 3.5% to 52.6 GHz, and by 7% at $V_D=0.5$ V.

The current of 32 mA drops another 0.32 V across the contacts, so the external drain voltage is 0.62 V. Channel heating is $120\ \mathrm{kW/cm^2}$; on silicon carbide, with a rough thermal conductivity of 300 W/(m K) and an assumed interface resistance of $10^{-8}\ \mathrm{m^2K/W}$, the estimated rise from channel heat alone is 13 K, most of it across the interface. The contacts release about as much power again, which this estimate leaves out. A poorly conducting substrate would invalidate the 300 K assumption. The oxide field at the source is 0.8 MV/cm, and tunnelling through 10 nm is negligible for an assumed 2.5 eV barrier. The mean free path, 44 nm, is shorter than the gate but not by a wide margin. For much shorter gates the drift description of the channel fails; the circuit relations still hold for whatever $g_m$, $g_{ds}$ and capacitances the channel then has, as long as its response remains quasi-static and its gate-drain capacitance is the same in both directions. The numerical output below lists the values of the lumped model with constant $v_{sat}$.

## Calculated quantities

```
L 200 nm, total width 40 um, T 300 K
Mobility 2000 cm2/Vs, v_sat 4.0e+07 cm/s
Intrinsic bias: VG 1.00 V, VD 0.30 V
Rg 16.67 ohm, Rs = Rd = 5.00 ohm
Oxide capacitance 0.708 uF/cm2
Quantum capacitance at source 5.00 uF/cm2
Series gate capacitance at source 0.621 uF/cm2
Fermi level: source 0.213 eV, drain 0.172 eV
n+p: source 3.481, drain 2.335 (1e12 cm^-2)
n+p at Dirac point 0.162 (1e12 cm^-2)
Drain current 31.92 mA
External drain voltage 0.619 V
Drain-end velocity 2.13e+07 cm/s
gm 41.99 mS, gds 39.90 mS
gm/gds 1.052, C/Cgd 2.816
Cgs 30.99 fF, Cgd 17.06 fF
w_T*Cgd without contacts 14.91 mS
No contacts: f_T 139.1, f_max 72.8 GHz
Full circuit: f_T 89.8 GHz, f_max 54.5 GHz
Full circuit f_max/f_T 0.607
At 30 GHz: |h21| 9.63 dB, U 5.20 dB
Best power gain at f_max 1.000000
Best power gain at 1.2 f_max 0.7037
gds removed only: f_T 121.0 GHz, f_max 120.9 GHz
gds=gm/20, Cgd=0.1C: f_T 130.9 GHz, f_max 193.9 GHz
VD 0.2 V, gm/gds 0.46, Cgd/C 0.426: f_T 57.5 GHz, f_max 30.6 GHz
VD 0.3 V, gm/gds 1.05, Cgd/C 0.355: f_T 89.8 GHz, f_max 54.5 GHz
VD 0.4 V, gm/gds 2.52, Cgd/C 0.252: f_T 126.5 GHz, f_max 93.1 GHz
VD 0.5 V, gm/gds 9.95, Cgd/C 0.103: f_T 174.6 GHz, f_max 199.7 GHz
Drain velocity reaches v_sat at VD 0.551 V
Long-channel gm/gds at VD 0.3 V: graphene 0.491, no holes 0.491
Long-channel gm/gds at VD 1.0 V: graphene 20.6, no holes 63.8
Long-channel gm/gds at VD 1.6 V: graphene 0.775, no holes 4.26e+11
Residual charge 2e11 cm^-2: f_T 87.0 GHz, f_max 51.5 GHz
v_sat 3e7 cm/s: f_T 87.0 GHz, f_max 58.5 GHz
Fringe 0.2 fF/um per side: f_T 66.7 GHz, f_max 40.2 GHz
Channel charging resistance 0.78 ohm: f_max 54.2 GHz
Transcapacitance 6.78 fF: f_max 54.7 GHz
Channel heat 120 kW/cm2, rough rise 13 K
Mean free path at source 44 nm
Carrier inertia: w*tau at f_max 0.0146
Oxide field at source 0.79 MV/cm
log10 of gate tunnelling factor -39
```
